# Thermovoltage of a Vacuum Tunnel Junction from the Sommerfeld Expansion: a numerical check

```python
"""Open-circuit thermovoltage of a vacuum tunnel junction.

Result under test:
  V_th = (pi^2 kB^2 / 6e) (T_tip^2 - T_sample^2) * L,
  L = d ln(rho_tip * rho_sample * D) / dE at the Fermi level,
with V = V_tip - V_sample. D is the barrier factor (squared matrix element).
Energies are in eV from the sample electrochemical potential, lengths in
angstrom, temperatures in K. The variable v is e*V in eV, so mu_tip = -v.
The numerical side finds the zero of the full electron-flow integral.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, digamma

KB = const.k / const.e
# sqrt(2m)/hbar in 1/(angstrom sqrt(eV))
DECAY = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-10
# e^2/(4 pi eps0) in eV angstrom
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10

BASE = dict(gap=8.0, phi_t=4.5, phi_s=4.0, band=8.0,
            center=0.5, width=0.3, height=1.0, shift=0.0)
T_TIP, T_SAMPLE = 330.0, 300.0
ENERGY = np.linspace(-1.2, 1.2, 4001)
STEP = ENERGY[1] - ENERGY[0]
nodes, weights = np.polynomial.legendre.leggauss(24)
Z, WZ = (nodes + 1) / 2, weights / 2


def log_barrier(E, v, p):
    """WKB logarithm of D for a linear barrier under bias."""
    E = np.atleast_1d(E)
    tip_top = p["phi_t"] - p["shift"] - v
    top = p["phi_s"] + (tip_top - p["phi_s"]) * Z
    return -2 * DECAY * p["gap"] * (np.sqrt(top[None, :] - E[:, None]) @ WZ)


def product(E, v, p):
    """Densities times barrier factor, each density tied to its electrode."""
    E = np.atleast_1d(E)
    rho_t = np.sqrt(1 + (E + v + p["shift"]) / p["band"])
    lorentz = p["width"]**2 / ((E - p["center"])**2 + p["width"]**2)
    rho_s = 1 + p["height"] * lorentz
    reference = log_barrier(0.0, 0.0, BASE | {"gap": p["gap"]})[0]
    return rho_t * rho_s * np.exp(log_barrier(E, v, p) - reference)


def flow(v, Tt, Ts, g):
    """Electron flow from tip to sample, up to a constant factor."""
    ft = expit(-(ENERGY + v) / (KB * Tt))
    fs = expit(-ENERGY / (KB * Ts))
    return STEP * np.sum(g(ENERGY, v) * (ft - fs))


def zero_voltage(Tt, Ts, g):
    return brentq(lambda v: flow(v, Tt, Ts, g), -0.03, 0.03, xtol=1e-15)


def numerical(Tt, Ts, p):
    return zero_voltage(Tt, Ts, lambda E, v: product(E, v, p))


def slopes(p):
    """Analytic logarithmic derivatives: tip, sample, barrier (1/eV)."""
    tip = 1 / (2 * p["band"])
    r2 = p["center"]**2 + p["width"]**2
    rho = 1 + p["height"] * p["width"]**2 / r2
    sample = 2 * p["height"] * p["width"]**2 * p["center"] / r2**2 / rho
    root_sum = np.sqrt(p["phi_t"]) + np.sqrt(p["phi_s"])
    return tip, sample, 2 * DECAY * p["gap"] / root_sum


def thermal_factor(Tt, Ts):
    return np.pi**2 * KB**2 * (Tt**2 - Ts**2) / 6


def formula(Tt, Ts, p):
    return thermal_factor(Tt, Ts) * sum(slopes(p))


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


# Second moment of the thermal window
moment = quad(lambda x: x**2 * expit(x) * expit(-x), -60, 60, points=[0])[0]
assert abs(moment - np.pi**2 / 3) < 1e-8

# Logarithmic derivative from a finite difference of the full product
tip_L, sample_L, barrier_L = slopes(BASE)
total_L = tip_L + sample_L + barrier_L
h = 1e-4
ends = product(np.array([-h, h]), 0.0, BASE)
difference_L = np.log(ends[1] / ends[0]) / (2 * h)
assert abs(difference_L - total_L) < 1e-5

# Thermal flow without voltage, and voltage-driven flow without heating
g_base = lambda E, v: product(E, v, BASE)
g0 = product(0.0, 0.0, BASE)[0]
thermal_flow = flow(0.0, 82.5, 75.0, g_base)
flow_ratio = thermal_flow / (thermal_factor(82.5, 75.0) * g0 * difference_L)
assert abs(flow_ratio - 1) < 0.005
bias_ratio = flow(1e-5, 75.0, 75.0, g_base) / (-1e-5 * g0)
assert abs(bias_ratio - 1) < 0.005

# Main comparison and order of the remaining error
V_num = numerical(T_TIP, T_SAMPLE, BASE)
V_for = formula(T_TIP, T_SAMPLE, BASE)
main_error = V_for / V_num - 1
assert abs(main_error) < 0.03
errors = []
for scale in (0.5, 0.25):
    Tt, Ts = scale * T_TIP, scale * T_SAMPLE
    errors.append(formula(Tt, Ts, BASE) / numerical(Tt, Ts, BASE) - 1)
error_ratio = errors[0] / errors[1]
assert 3.7 < error_ratio < 4.3

# Equal difference of squares, unequal temperature difference
V_cold = numerical(170.0, 100.0, BASE)
assert abs(V_cold / V_num - 1) < 0.03
V_swapped = numerical(T_SAMPLE, T_TIP, BASE)
assert abs(V_swapped / V_num + 1) < 0.01
assert abs(numerical(300.0, 300.0, BASE)) < 1e-10

# Gap dependence, occupied resonance, and a resonance that is too narrow
gap_rows = []
for gap in (6.0, 8.0, 10.0):
    p = BASE | {"gap": gap}
    row = (gap, formula(T_TIP, T_SAMPLE, p), numerical(T_TIP, T_SAMPLE, p))
    assert abs(row[1] / row[2] - 1) < 0.03
    gap_rows.append(row)
below = BASE | {"center": -0.5}
below_for = formula(T_TIP, T_SAMPLE, below)
below_num = numerical(T_TIP, T_SAMPLE, below)
assert abs(below_for / below_num - 1) < 0.03 and below_num < V_num
narrow = BASE | {"center": 0.03, "width": 0.02}
narrow_for = formula(T_TIP, T_SAMPLE, narrow)
narrow_num = numerical(T_TIP, T_SAMPLE, narrow)
assert abs(narrow_for / narrow_num - 1) > 0.3

# Closed result for a purely exponential product
g_exp = lambda E, v: np.exp(barrier_L * E)
exp_num = zero_voltage(T_TIP, T_SAMPLE, g_exp)
xt, xs = (np.pi * barrier_L * KB * T for T in (T_TIP, T_SAMPLE))
exp_closed = np.log((xt / np.sin(xt)) / (xs / np.sin(xs))) / barrier_L
exp_leading = thermal_factor(T_TIP, T_SAMPLE) * barrier_L
assert abs(exp_num / exp_closed - 1) < 1e-7

# Bias dependence of the product is a higher-order effect
V_frozen = zero_voltage(T_TIP, T_SAMPLE, lambda E, v: product(E, 0.0, BASE))
assert abs(V_frozen / V_num - 1) < 0.01

# Thermal band shift of a neutral free-electron tip
x = np.linspace(-45, 45, 9001)
window = expit(x) * expit(-x) * (x[1] - x[0])


def excess_electrons(mu):
    filling = (1 + (mu + KB * T_TIP * x) / BASE["band"])**1.5
    return np.sum(window * filling) - 1


band_shift = brentq(excess_electrons, -0.01, 0.01, xtol=1e-15)
shift_formula = -np.pi**2 / 6 * (KB * T_TIP)**2 * tip_L
assert abs(band_shift / shift_formula - 1) < 0.01
V_shifted = numerical(T_TIP, T_SAMPLE, BASE | {"shift": band_shift})
shift_effect = V_shifted - V_num
assert abs(shift_effect) < 0.02 * abs(band_shift)

# Classical image potential between two metal planes, WKB estimate only.
# The barrier edges are too steep for WKB. Solving the wave equation for the
# same potential, cut off at the band bottom, changes V_th by only about
# 0.02 mV at a band depth of 8 eV, and the sign depends on the band depth.


def image(t):
    bracket = 1 / (2 * t) - np.euler_gamma
    bracket -= 0.5 * (digamma(1 + t) + digamma(1 - t))
    return -COULOMB / (2 * BASE["gap"]) * bracket


n = np.arange(1, 20001)
image_sum = 1 / 0.6 + np.sum(n / (n**2 - 0.09) - 1 / n)
image_sum *= -COULOMB / (2 * BASE["gap"])
assert abs(image_sum - image(0.3)) < 1e-7


def image_log_barrier(E):
    def top(t):
        slope = BASE["phi_t"] - BASE["phi_s"]
        return BASE["phi_s"] + slope * t + image(t) - E
    a, b = brentq(top, 1e-4, 0.5), brentq(top, 0.5, 1 - 1e-4)
    y, w = np.polynomial.legendre.leggauss(80)
    angle = np.pi * (y + 1) / 2
    t = a + (b - a) * (1 - np.cos(angle)) / 2
    jacobian = (b - a) / 2 * np.sin(angle) * np.pi / 2
    root = np.sqrt(np.maximum(top(t), 0))
    return -2 * DECAY * BASE["gap"] * np.sum(w * jacobian * root)


image_L = (image_log_barrier(0.01) - image_log_barrier(-0.01)) / 0.02

# Wide planar junction: sum over energies of motion normal to the surface
lnD0 = log_barrier(0.0, 0.0, BASE)[0]
planar_sum = quad(lambda E: np.exp(log_barrier(E, 0.0, BASE)[0] - lnD0),
                  -BASE["band"], 0.0)[0]
planar_L = 1 / planar_sum

# Exact one-dimensional square barrier, including its matching prefactor
mean_phi = (BASE["phi_t"] + BASE["phi_s"]) / 2


def log_square(E):
    kinetic, missing = BASE["band"] + E, mean_phi - E
    s = np.sinh(DECAY * np.sqrt(missing) * BASE["gap"])
    total = kinetic + missing
    return -np.log1p(total**2 * s**2 / (4 * kinetic * missing))


square_L = (log_square(h) - log_square(-h)) / (2 * h)
square_wkb = DECAY * BASE["gap"] / np.sqrt(mean_phi)
factor = thermal_factor(T_TIP, T_SAMPLE)
wire = factor / BASE["band"]

show("Tip temperature", T_TIP, "K", 0)
show("Sample temperature", T_SAMPLE, "K", 0)
show("Vacuum gap", BASE["gap"], "angstrom", 1)
show("Tip work function", BASE["phi_t"], "eV", 1)
show("Sample work function", BASE["phi_s"], "eV", 1)
show("Tip band depth below Fermi level", BASE["band"], "eV", 1)
show("Sample resonance energy", BASE["center"], "eV", 1)
show("Sample resonance half width", BASE["width"], "eV", 1)
show("Resonance height over background", BASE["height"], "", 1)
show("Thermal energy of tip", KB * T_TIP, "eV", 5)
show("Difference of squared temperatures", T_TIP**2 - T_SAMPLE**2, "K^2", 0)
show("Thermal factor pi^2 kB^2 (Tt^2-Ts^2)/6", factor * 1e4, "1e-4 eV^2")
show("Tip part of L", tip_L, "1/eV")
show("Sample part of L", sample_L, "1/eV")
show("Barrier part of L", barrier_L, "1/eV")
show("Total L", total_L, "1/eV")
show("Total L by finite difference", difference_L, "1/eV")
show("V_th from formula", V_for * 1e3, "mV")
show("V_th from full integral", V_num * 1e3, "mV")
show("V_th from full integral, converted", V_num * 1e6, "microvolt", 1)
show("Formula error", main_error * 100, "%", 3)
show("Formula error at half temperatures", errors[0] * 100, "%", 3)
show("Formula error at quarter temperatures", errors[1] * 100, "%", 3)
show("Ratio of these two errors", error_ratio, "", 3)
show("Thermal flow / Sommerfeld term, 82.5 and 75 K", flow_ratio, "", 5)
show("Bias flow / linear term, 75 K", bias_ratio, "", 5)
show("Full V_th for tip 170 K, sample 100 K", V_cold * 1e3, "mV")
show("Full V_th with temperatures swapped", V_swapped * 1e3, "mV")
for gap, vf, vn in gap_rows:
    print(f"Gap {gap:.0f} angstrom: formula {vf*1e3:.4f}, full {vn*1e3:.4f} mV")
show("Resonance at -0.5 eV, formula", below_for * 1e3, "mV")
show("Resonance at -0.5 eV, full", below_num * 1e3, "mV")
show("Narrow resonance energy", narrow["center"], "eV", 2)
show("Narrow resonance half width", narrow["width"], "eV", 2)
show("Narrow resonance, formula", narrow_for * 1e3, "mV")
show("Narrow resonance, full", narrow_num * 1e3, "mV")
show("Exponential product, full integral", exp_num * 1e3, "mV", 6)
show("Exponential product, closed form", exp_closed * 1e3, "mV", 6)
show("Exponential product, leading term", exp_leading * 1e3, "mV", 6)
show("V_th with product frozen at zero bias", V_frozen * 1e3, "mV")
show("Thermal band shift of tip", band_shift * 1e3, "meV")
show("Change of V_th from band shift of tip alone", shift_effect * 1e3, "mV", 6)
show("Image potential at mid-gap", image(0.5), "eV", 3)
show("Barrier part of L with image potential (WKB)", image_L, "1/eV")
show("Change of V_th, image potential (WKB, steep edges: unreliable)", factor*(image_L-barrier_L)*1e3, "mV")
show("Barrier part of L, wide planar junction", planar_L, "1/eV")
show("Change of V_th, planar sum", factor*(planar_L-barrier_L)*1e3, "mV")
show("Square barrier L, exact transmission", square_L, "1/eV")
show("Square barrier L, WKB", square_wkb, "1/eV")
show("Change of V_th, prefactor", factor*(square_L-square_wkb)*1e3, "mV")
show("Wire thermovoltage, free-electron size", wire * 1e3, "mV")
print("checks complete")
```

Printed output:

```
Tip temperature: 330 K
Sample temperature: 300 K
Vacuum gap: 8.0 angstrom
Tip work function: 4.5 eV
Sample work function: 4.0 eV
Tip band depth below Fermi level: 8.0 eV
Sample resonance energy: 0.5 eV
Sample resonance half width: 0.3 eV
Resonance height over background: 1.0
Thermal energy of tip: 0.02844 eV
Difference of squared temperatures: 18900 K^2
Thermal factor pi^2 kB^2 (Tt^2-Ts^2)/6: 2.3086 1e-4 eV^2
Tip part of L: 0.0625 1/eV
Sample part of L: 0.6156 1/eV
Barrier part of L: 1.9889 1/eV
Total L: 2.6670 1/eV
Total L by finite difference: 2.6670 1/eV
V_th from formula: 0.6157 mV
V_th from full integral: 0.6257 mV
V_th from full integral, converted: 625.7 microvolt
Formula error: -1.597 %
Formula error at half temperatures: -0.400 %
Formula error at quarter temperatures: -0.100 %
Ratio of these two errors: 4.005
Thermal flow / Sommerfeld term, 82.5 and 75 K: 1.00173
Bias flow / linear term, 75 K: 1.00064
Full V_th for tip 170 K, sample 100 K: 0.6175 mV
Full V_th with temperatures swapped: -0.6260 mV
Gap 6 angstrom: formula 0.5009, full 0.5087 mV
Gap 8 angstrom: formula 0.6157, full 0.6257 mV
Gap 10 angstrom: formula 0.7305, full 0.7432 mV
Resonance at -0.5 eV, formula: 0.3315 mV
Resonance at -0.5 eV, full: 0.3323 mV
Narrow resonance energy: 0.03 eV
Narrow resonance half width: 0.02 eV
Narrow resonance, formula: 2.9807 mV
Narrow resonance, full: 0.8965 mV
Exponential product, full integral: 0.460060 mV
Exponential product, closed form: 0.460060 mV
Exponential product, leading term: 0.459175 mV
V_th with product frozen at zero bias: 0.6257 mV
Thermal band shift of tip: -0.0831 meV
Change of V_th from band shift of tip alone: -0.000002 mV
Image potential at mid-gap: -1.248 eV
Barrier part of L with image potential (WKB): 2.4040 1/eV
Change of V_th, image potential (WKB, steep edges: unreliable): 0.0958 mV
Barrier part of L, wide planar junction: 1.8777 1/eV
Change of V_th, planar sum: -0.0257 mV
Square barrier L, exact transmission: 1.8778 1/eV
Square barrier L, WKB: 1.9881 1/eV
Change of V_th, prefactor: -0.0255 mV
Wire thermovoltage, free-electron size: 0.0289 mV
checks complete
```
